# Relaxed-Ion Elastic Constants and Why Internal Relaxation Softens a Crystal: verification in Python

```python
"""
Result under test: relaxed-ion elastic constants of a crystal,
    C = C0 - Lambda^T K^+ Lambda / Omega,   with C0 - C positive semidefinite.
E(u, eta): energy per cell; u: atomic displacements from the homogeneously
strained positions; eta: Voigt strain (xx, yy, zz, yz, xz, xy) with
engineering shears; Omega: cell volume; K^+: pseudo-inverse of K.
    K = d2E/du du, Lambda = d2E/du deta, C0 = (d2E/deta deta)/Omega.
Independent road: minimize the nonlinear energy at finite strain with one atom
held fixed, then differentiate the minimized energy twice.
Internal units: angstrom and N/m, so energies are in (N/m) angstrom^2.
"""
import itertools
import numpy as np
from scipy.optimize import least_squares
from scipy.constants import angstrom, giga

TO_GPA = 1.0 / (angstrom * giga)      # (N/m)/angstrom expressed in GPa


def strain_matrix(eta):
    xx, yy, zz, yz, xz, xy = eta
    return np.array([[xx, xy / 2, xz / 2],
                     [xy / 2, yy, yz / 2],
                     [xz / 2, yz / 2, zz]])


def make_model(natoms, volume, start, end, vectors, first, second, weights):
    """Energy = sum of weight * (change of a scalar product of two bonds)^2."""
    vectors = np.array(vectors, float)
    first, second = np.array(first), np.array(second)
    return dict(natoms=natoms, volume=volume, start=np.array(start),
                end=np.array(end), vectors=vectors, first=first, second=second,
                weights=np.array(weights, float),
                rest=np.sum(vectors[first] * vectors[second], axis=1))


def product_changes(model, disp, eta):
    u = np.reshape(disp, (model["natoms"], 3))
    bonds = (model["vectors"] @ (np.eye(3) + strain_matrix(eta))
             + u[model["end"]] - u[model["start"]])
    return (np.sum(bonds[model["first"]] * bonds[model["second"]], axis=1)
            - model["rest"])


def energy(model, disp, eta):
    return np.sum(model["weights"] * product_changes(model, disp, eta) ** 2)


def second_derivatives(func, n, step):
    """Central four-point second differences at the origin."""
    result = np.zeros((n, n))
    unit = step * np.eye(n)
    for i in range(n):
        for j in range(i, n):
            value = (func(unit[i] + unit[j]) - func(unit[i] - unit[j])
                     - func(unit[j] - unit[i]) + func(-unit[i] - unit[j]))
            result[i, j] = result[j, i] = value / (4 * step ** 2)
    return result


def response_matrices(model):
    n = 3 * model["natoms"]
    full = second_derivatives(lambda x: energy(model, x[:n], x[n:]), n + 6, 1e-4)
    return full[:n, :n], full[:n, n:], full[n:, n:] / model["volume"]


def pseudo_inverse(K):
    return np.linalg.pinv(K, rcond=1e-6, hermitian=True)


def relaxed_formula(model):
    K, Lam, C0 = response_matrices(model)
    return C0 - Lam.T @ pseudo_inverse(K) @ Lam / model["volume"]


def minimize_atoms(model, eta):
    """Nonlinear minimization with atom 0 held; needs positive weights."""
    root = np.sqrt(model["weights"])

    def residuals(free):
        disp = np.concatenate([np.zeros(3), free])
        return root * product_changes(model, disp, eta)

    fit = least_squares(residuals, np.zeros(3 * model["natoms"] - 3),
                        jac="3-point", xtol=1e-13, ftol=1e-14, gtol=1e-14)
    return np.concatenate([np.zeros(3), fit.x]), np.sum(fit.fun ** 2)


def relaxed_by_minimization(model):
    return second_derivatives(lambda eta: minimize_atoms(model, eta)[1],
                              6, 2e-4) / model["volume"]


def diamond_model(a, alpha, beta, angle=0.0):
    """Two-atom diamond cell, turned by angle about z."""
    c, s = np.cos(angle), np.sin(angle)
    turn = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    vectors = (a / 4) * corners @ turn.T
    d2 = 3 * a ** 2 / 16
    pairs = list(itertools.combinations(range(4), 2))
    first = list(range(4)) + [p[0] for p in pairs]
    second = list(range(4)) + [p[1] for p in pairs]
    # each angle term occurs at both atoms of the cell, hence the factor 2
    weights = [3 * alpha / (8 * d2)] * 4 + [2 * 3 * beta / (8 * d2)] * 6
    return make_model(2, a ** 3 / 4, [0] * 4, [1] * 4, vectors,
                      first, second, weights)


def triclinic_model():
    """Three atoms joined by springs k = 30 N/m (3 angstrom/d)^4, d < 5."""
    cell = np.array([[4.0, 0.0, 0.0], [0.6, 4.4, 0.0], [0.3, 0.5, 5.0]])
    sites = np.array([[0, 0, 0], [0.45, 0.38, 0.30], [0.20, 0.70, 0.65]]) @ cell
    start, end, vectors, weights = [], [], [], []
    for i in range(3):
        for j in range(i, 3):
            for image in itertools.product(range(-2, 3), repeat=3):
                if i == j and image <= (0, 0, 0):
                    continue          # count each spring once
                vector = sites[j] + np.array(image) @ cell - sites[i]
                d = np.linalg.norm(vector)
                if d < 5.0:
                    start.append(i)
                    end.append(j)
                    vectors.append(vector)
                    weights.append(30.0 * (3.0 / d) ** 4 / (8 * d ** 2))
    index = list(range(len(vectors)))
    return make_model(3, abs(np.linalg.det(cell)), start, end, vectors,
                      index, index, weights)


def assert_close(x, y, relative):
    scale = np.max(np.abs(y))
    assert np.max(np.abs(np.asarray(x) - np.asarray(y))) < relative * scale


# ---------- diamond structure, cubic axes ----------
a, alpha, beta = 5.5, 50.0, 15.0
diamond = diamond_model(a, alpha, beta)
K, Lam, C0 = response_matrices(diamond)
C = relaxed_formula(diamond)
C_min = relaxed_by_minimization(diamond)
K_values = np.linalg.eigvalsh(K)
zeta = (alpha - beta) / (alpha + beta)

assert_close(C, C_min, 1e-4)          # quartic terms limit the differences
assert_close([C0[0, 0], C0[0, 1], C0[3, 3]],
             [(alpha + 3 * beta) / a, (alpha - beta) / a, (alpha + beta) / a], 1e-6)
assert_close([C_min[0, 0], C_min[0, 1], C_min[3, 3]],
             [(alpha + 3 * beta) / a, (alpha - beta) / a,
              4 * alpha * beta / ((alpha + beta) * a)], 1e-4)
assert_close(K_values, [0, 0, 0] + [8 * (alpha + beta)] * 3, 1e-6)
assert_close(Lam[3, 3], (alpha - beta) * a, 1e-6)
rank_diamond = np.linalg.matrix_rank(C0 - C, tol=1e-4 * np.max(C0))
assert rank_diamond == 3

# energy of a yz shear with sublattice displacement along x, harmonic limit
shear, shift = 1e-5, 3e-5
harmonic = (2 * alpha * (shift + a * shear / 4) ** 2
            + 2 * beta * (shift - a * shear / 4) ** 2)
assert_close(energy(diamond, [0, 0, 0, shift, 0, 0], [0, 0, 0, shear, 0, 0]),
             harmonic, 1e-3)

gamma = 0.01
eta_shear = np.array([0, 0, 0, gamma, 0, 0])
u_linear = -pseudo_inverse(K) @ Lam @ eta_shear
u_linear_x = u_linear[3] - u_linear[0]
u_min_x = minimize_atoms(diamond, eta_shear)[0][3]
assert_close(u_linear_x, -zeta * a * gamma / 4, 1e-5)
assert_close(u_min_x, u_linear_x, 5e-3)   # finite strain: small cubic correction

# ---------- same crystal in axes turned by 45 degrees about z ----------
turned = diamond_model(a, alpha, beta, np.pi / 4)
C0_turned = response_matrices(turned)[2]
C_turned = relaxed_by_minimization(turned)
drop = C0[3, 3] - C[3, 3]
assert_close(C_turned, relaxed_formula(turned), 1e-4)
assert_close(C0_turned[0, 0] - C_turned[0, 0], drop, 1e-3)
assert_close(C_turned[0, 1] - C0_turned[0, 1], drop, 1e-3)

# ---------- triclinic crystal: the full matrix statement ----------
tri = triclinic_model()
K3, Lam3, C03 = response_matrices(tri)
C3 = relaxed_formula(tri)
C3_min = relaxed_by_minimization(tri)
K3_values = np.linalg.eigvalsh(K3)
translations = np.tile(np.eye(3), (3, 1))
assert np.max(np.abs(K3 @ translations)) < 1e-5 * np.max(np.abs(K3))
assert np.max(np.abs(translations.T @ Lam3)) < 1e-5 * np.max(np.abs(Lam3))
assert np.max(np.abs(K3_values[:3])) < 1e-5 * K3_values[-1]
assert K3_values[3] > 1e-3 * K3_values[-1]
assert_close(C3, C3_min, 1e-4)
pinned = C03 - Lam3[3:].T @ np.linalg.inv(K3[3:, 3:]) @ Lam3[3:] / tri["volume"]
assert_close(pinned, C3, 1e-5)

eta_test = 1e-4 * np.array([1.0, -0.7, 0.4, 0.9, -0.5, 0.6])
u3 = (-pseudo_inverse(K3) @ Lam3 @ eta_test).reshape(3, 3)
assert_close(minimize_atoms(tri, eta_test)[0].reshape(3, 3), u3 - u3[0], 1e-2)

noise = 1e-4 * np.max(C03)
softening = np.linalg.eigvalsh(C03 - C3_min)
clamped_values = np.linalg.eigvalsh(C03)
relaxed_values = np.linalg.eigvalsh(C3_min)
assert softening[0] > -noise and softening[-1] > 10 * noise
assert np.all(np.diag(C3_min) <= np.diag(C03) + noise)
assert np.all(relaxed_values <= clamped_values + noise)
assert relaxed_values[0] > 0
compliance_gain = np.linalg.eigvalsh(np.linalg.inv(C3_min) - np.linalg.inv(C03))
assert compliance_gain[0] > -1e-4 * compliance_gain[-1]

# ---------- where the assumptions fail ----------
beta_saddle = -75.0                   # negative optical force constant
saddle = diamond_model(a, alpha, beta_saddle)
K_saddle, _, C0_saddle = response_matrices(saddle)
C_saddle = relaxed_formula(saddle)
assert np.linalg.eigvalsh(K_saddle)[0] < -1.0
assert C_saddle[3, 3] > C0_saddle[3, 3]
assert_close(C_saddle[3, 3],
             4 * alpha * beta_saddle / ((alpha + beta_saddle) * a), 1e-5)
K_flat, Lam_flat, _ = response_matrices(diamond_model(a, alpha, -alpha))
assert np.max(np.abs(K_flat)) < 1e-5 * alpha     # no restoring force at all
assert_close(Lam_flat[3, 3], 2 * alpha * a, 1e-6)  # yet strain exerts a force


def row(values, digits=2):
    return " ".join(f"{v:.{digits}f}" for v in values)


print("DIAMOND STRUCTURE, MODEL PARAMETERS")
print(f"lattice constant a = {a:.2f} angstrom")
print(f"alpha = {alpha:.1f} N/m, beta = {beta:.1f} N/m")
print(f"cell volume = {diamond['volume']:.4f} angstrom^3")
print(f"(N/m)/angstrom in GPa = {TO_GPA:.4f}")
print(f"eigenvalues of 6x6 K = {row(np.abs(K_values), 3)} N/m")
print(f"relative-coordinate force constant = {K[3, 3]:.3f} N/m")
print(f"Lambda (atom 2 x, yz) = {Lam[3, 3]:.3f} (N/m) angstrom")
print(f"Lambda (atom 1 x, yz) = {Lam[0, 3]:.3f} (N/m) angstrom")
print(f"clamped C11, C12, C44 = "
      f"{row(TO_GPA * np.array([C0[0, 0], C0[0, 1], C0[3, 3]]))} GPa")
print(f"formula C11, C12, C44 = "
      f"{row(TO_GPA * np.array([C[0, 0], C[0, 1], C[3, 3]]))} GPa")
print(f"minimized C11, C12, C44 = "
      f"{row(TO_GPA * np.array([C_min[0, 0], C_min[0, 1], C_min[3, 3]]))} GPa")
print(f"drop of C44 = {TO_GPA * drop:.2f} GPa")
print(f"drop of C44 / clamped C44 = {100 * drop / C0[3, 3]:.1f} percent")
print(f"rank of C0 - C = {rank_diamond}")
print(f"zeta = {zeta:.4f}")
print(f"shear gamma = {gamma:.3f}")
print(f"sublattice shift, linear formula = {u_linear_x:.6f} angstrom")
print(f"sublattice shift, minimized = {u_min_x:.6f} angstrom")
print("AXES TURNED BY 45 DEGREES ABOUT z")
print(f"clamped C11', C12' = {row(TO_GPA * C0_turned[0, :2])} GPa")
print(f"relaxed C11', C12' = {row(TO_GPA * C_turned[0, :2])} GPa")
print("TRICLINIC THREE-ATOM SPRING CRYSTAL")
print(f"springs per cell = {len(tri['weights'])}")
print(f"cell volume = {tri['volume']:.3f} angstrom^3")
print(f"nonzero eigenvalues of K = {row(K3_values[3:])} N/m")
print(f"clamped diagonal = {row(TO_GPA * np.diag(C03))} GPa")
print(f"relaxed diagonal = {row(TO_GPA * np.diag(C3_min))} GPa")
print(f"clamped eigenvalues = {row(TO_GPA * clamped_values)} GPa")
print(f"relaxed eigenvalues = {row(TO_GPA * relaxed_values)} GPa")
print(f"eigenvalues of C0 - C = {row(TO_GPA * softening, 3)} GPa")
print(f"largest |formula - minimized| = "
      f"{TO_GPA * np.max(np.abs(C3 - C3_min)):.1e} GPa")
print("ASSUMPTIONS VIOLATED (diamond structure)")
print(f"saddle case beta = {beta_saddle:.1f} N/m")
print(f"saddle case lowest K eigenvalue = "
      f"{np.linalg.eigvalsh(K_saddle)[0]:.2f} N/m")
print(f"saddle case clamped C44 = {TO_GPA * C0_saddle[3, 3]:.2f} GPa")
print(f"saddle case formula C44 = {TO_GPA * C_saddle[3, 3]:.2f} GPa")
print(f"flat case beta = {-alpha:.1f} N/m, largest |K| = "
      f"{np.max(np.abs(K_flat)):.1e} N/m")
print(f"flat case Lambda = {Lam_flat[3, 3]:.2f} (N/m) angstrom")
print("all tests passed")
```

Output:

```
DIAMOND STRUCTURE, MODEL PARAMETERS
lattice constant a = 5.50 angstrom
alpha = 50.0 N/m, beta = 15.0 N/m
cell volume = 41.5938 angstrom^3
(N/m)/angstrom in GPa = 10.0000
eigenvalues of 6x6 K = 0.000 0.000 0.000 520.000 520.000 520.000 N/m
relative-coordinate force constant = 260.000 N/m
Lambda (atom 2 x, yz) = 192.500 (N/m) angstrom
Lambda (atom 1 x, yz) = -192.500 (N/m) angstrom
clamped C11, C12, C44 = 172.73 63.64 118.18 GPa
formula C11, C12, C44 = 172.73 63.64 83.92 GPa
minimized C11, C12, C44 = 172.73 63.64 83.92 GPa
drop of C44 = 34.27 GPa
drop of C44 / clamped C44 = 29.0 percent
rank of C0 - C = 3
zeta = 0.5385
shear gamma = 0.010
sublattice shift, linear formula = -0.007404 angstrom
sublattice shift, minimized = -0.007404 angstrom
AXES TURNED BY 45 DEGREES ABOUT z
clamped C11', C12' = 236.36 0.00 GPa
relaxed C11', C12' = 202.10 34.27 GPa
TRICLINIC THREE-ATOM SPRING CRYSTAL
springs per cell = 27
cell volume = 88.000 angstrom^3
nonzero eigenvalues of K = 49.57 80.46 87.88 92.29 159.45 247.25 N/m
clamped diagonal = 94.11 107.26 95.88 52.16 32.37 32.15 GPa
relaxed diagonal = 90.76 104.65 89.76 48.30 29.36 29.76 GPa
clamped eigenvalues = 28.57 30.18 47.42 54.18 73.69 179.88 GPa
relaxed eigenvalues = 24.43 29.38 46.63 50.82 64.81 176.51 GPa
eigenvalues of C0 - C = 0.012 0.047 0.080 1.038 5.865 14.292 GPa
largest |formula - minimized| = 3.2e-06 GPa
ASSUMPTIONS VIOLATED (diamond structure)
saddle case beta = -75.0 N/m
saddle case lowest K eigenvalue = -200.00 N/m
saddle case clamped C44 = -45.45 GPa
saddle case formula C44 = 1090.91 GPa
flat case beta = -50.0 N/m, largest |K| = 2.1e-06 N/m
flat case Lambda = 550.00 (N/m) angstrom
all tests passed
```
